# Why confinement raises the electron g factor in GaAs wells: a program that tests the result

```python
"""
Result under test: the electron g factor of a symmetric quantum well in the
eight-band Kane model is
    g = g0*S + (dg + orbital)/N
orbital = <K> for a field along the growth axis z, and
orbital = <K> + (K_b - K_w) L f(L/2)^2 for a field in the plane.
K = -2 Ep v is the orbital part of g, with v = (r1-r2)/3, u = (2 r1+r2)/3,
r1 = 1/(E-Ev), r2 = 1/(E-Ev+Delta). f is the conduction envelope, N the norm
including valence components, S the spin expectation, dg the remote-band
shift, c the free-electron plus remote-band kinetic term (1/m = c + Ep u).
Subscripts w and b mean well and barrier. Energies in eV, lengths in nm.
The formula is compared with diagonalization of the full Hamiltonian.
For a field along z it neglects subband mixing, a shift of order 0.002 in g.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq
from scipy import constants as const
from collections import namedtuple

Material = namedtuple("Material", "Ec Ev Delta Ep")
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
MUB = const.physical_constants["Bohr magneton in eV/T"][0]
G0 = -const.physical_constants["electron g factor"][0]


def resolvent(E, mat):
    r1 = 1 / (E - mat.Ev)
    r2 = 1 / (E - mat.Ev + mat.Delta)
    return (2 * r1 + r2) / 3, (r1 - r2) / 3


def orbital_g(E, mat):
    return -2 * mat.Ep * resolvent(E, mat)[1]


def wave_numbers(E, c, well, barrier):
    Aw = H2M * (c + well.Ep * resolvent(E, well)[0])
    Ab = H2M * (c + barrier.Ep * resolvent(E, barrier)[0])
    k = np.sqrt((E - well.Ec) / Aw)
    kappa = np.sqrt((barrier.Ec - E) / Ab)
    return k, kappa, np.arctan2(kappa * Ab, k * Aw)


def well_g(L, c, dg, well, barrier):
    """Reduced one-band theory for the lowest subband."""
    def mismatch(E):
        k, _, angle = wave_numbers(E, c, well, barrier)
        return k * L / 2 - angle
    E = brentq(mismatch, 1e-9, barrier.Ec - 1e-12, xtol=1e-14)
    k, kappa, _ = wave_numbers(E, c, well, barrier)
    edge = np.cos(k * L / 2)**2
    inside = L / 2 + np.sin(k * L) / (2 * k)
    outside = edge / kappa
    total = inside + outside
    slope_w = k**2 * (L / 2 - np.sin(k * L) / (2 * k)) / total
    slope_b = kappa**2 * outside / total
    same = flip = 0.0
    for mat, slope in ((well, slope_w), (barrier, slope_b)):
        u, v = resolvent(E, mat)
        same += H2M * mat.Ep * u**2 * slope
        flip += H2M * mat.Ep * 2 * v**2 * slope
    N = 1 + same + flip
    Kw, Kb = orbital_g(E, well), orbital_g(E, barrier)
    Pb = outside / total
    average = Kw * (1 - Pb) + Kb * Pb
    interface = (Kb - Kw) * L * edge / total
    gz = G0 * (1 + same - flip) / N + (dg + average) / N
    gp = G0 * (1 + same) / N + (dg + average + interface) / N
    return dict(E=E, gz=gz, gp=gp, Kw=Kw, Kb=Kb, Pb=Pb, N=N,
                average=average, interface=interface)


# Spin-1 matrices in the real basis X, Y, Z and Pauli matrices
LX = np.array([[0, 0, 0], [0, 0, -1j], [0, 1j, 0]])
LY = np.array([[0, 0, 1j], [0, 0, 0], [-1j, 0, 0]])
LZ = np.array([[0, -1j, 0], [1j, 0, 0], [0, 0, 0]])
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)
LS = np.kron(LX, SX) + np.kron(LY, SY) + np.kron(LZ, SZ)


def full_kane(L, axis, c, dg, well, barrier, E_guess, field=0.2, h=0.1):
    """g from the spin splitting of the full eight-band Hamiltonian.

    Conduction components live on grid nodes, valence ones on midpoints.
    For a field along y also returns the spin-odd current and its prediction.
    """
    n = int(round(L / h)) + 200            # 10 nm of barrier on each side
    N = n - 1
    z = (np.arange(n) + 0.5) * h - n * h / 2
    inside = np.abs(z) < L / 2

    def profile(name):
        return np.where(inside, getattr(well, name), getattr(barrier, name))
    Ec, Ev, Delta = profile("Ec"), profile("Ev"), profile("Delta")
    P = np.sqrt(profile("Ep") * H2M)
    D = sp.diags([1.0, -1.0], [0, -1], shape=(n, N)) / h
    M = sp.diags([0.5, 0.5], [0, -1], shape=(n, N))
    b = const.e * field / const.hbar * 1e-18          # nm^-2
    if axis == "y":
        t, sigma = 1, SY
        K = [sp.diags(b * z) @ M, 0 * M, -1j * D]
    else:
        t, sigma = 4, SZ                   # four Landau levels
        a = np.diag(np.sqrt(np.arange(1, t)), 1)
        K = [sp.kron(np.sqrt(b / 2) * (a + a.T), M),
             sp.kron(1j * np.sqrt(b / 2) * (a - a.T), M),
             sp.kron(np.eye(t), -1j * D)]

    def on_grid(values):
        return sp.kron(sp.identity(t), sp.diags(values))
    C = 0
    kinetic = 0
    for j in range(3):
        unit = np.zeros((3, 1))
        unit[j, 0] = 1
        C = C + sp.kron(np.kron(unit, np.eye(2)), on_grid(P) @ K[j])
        kinetic = kinetic + K[j].conj().T @ K[j]
    Hc = sp.kron(np.eye(2), on_grid((Ec[1:] + Ec[:-1]) / 2)
                 + c * H2M * kinetic)
    Hc = Hc + 0.5 * (G0 + dg) * MUB * field * sp.kron(
        sigma, sp.identity(t * N))
    Hv = sp.kron(np.eye(6), on_grid(Ev - Delta / 3))
    Hv = Hv + sp.kron(LS, on_grid(Delta / 3))
    Hv = Hv + 0.5 * G0 * MUB * field * sp.kron(
        np.kron(np.eye(3), sigma), sp.identity(t * n))
    H = sp.bmat([[Hc, C.conj().T], [C, Hv]], format="csc")
    rng = np.random.default_rng(1)
    start = rng.normal(size=H.shape[0]).astype(complex)
    energies, vectors = eigsh(H, k=2, sigma=E_guess - 1e-3, v0=start)
    spins = []
    for i in range(2):
        f = vectors[:2 * t * N, i].reshape(2, t * N)
        spins.append(np.sum(f.conj() * (sigma @ f)).real)
    assert spins[0] * spins[1] < 0
    up = int(np.argmax(spins))
    g = (energies[up] - energies[1 - up]) / (MUB * field)
    if axis != "y":
        return g, None, None
    currents = []
    for i in (up, 1 - up):
        f = vectors[:2 * N, i].reshape(2, N)
        chi = vectors[2 * N:, i].reshape(3, 2, n)
        currents.append(sum(2 * (chi[0, s].conj() * P * (M @ f[s])).real
                            for s in range(2)))
    f = vectors[:2 * N, up].reshape(2, N)
    density = np.sum(np.abs(f)**2, axis=0)
    E = energies.mean()
    v = np.where(inside, resolvent(E, well)[1], resolvent(E, barrier)[1])
    return g, (currents[0] - currents[1]) / 2, P**2 * v * (D @ density)


# Adopted model inputs; energy zero at the GaAs conduction edge
gaas = Material(0.0, -1.52, 0.34, 28.8)
algaas = Material(0.26, -1.68, 0.32, 26.0)
bulk_mass, bulk_g = 0.067, -0.44
c_fit = 1 / bulk_mass - gaas.Ep * resolvent(0.0, gaas)[0]
dg_fit = bulk_g - G0 - orbital_g(0.0, gaas)

print("GaAs gap, Delta, Ep (eV): %.2f %.2f %.1f"
      % (gaas.Ec - gaas.Ev, gaas.Delta, gaas.Ep))
print("barrier gap, Delta, Ep (eV): %.2f %.2f %.1f"
      % (algaas.Ec - algaas.Ev, algaas.Delta, algaas.Ep))
print("conduction, valence offsets (eV): %.2f %.2f"
      % (algaas.Ec - gaas.Ec, gaas.Ev - algaas.Ev))
print("GaAs bulk mass (m_e), bulk g: %.3f %.2f" % (bulk_mass, bulk_g))
print("free-electron g: %.4f" % G0)
print("fitted c, fitted dg: %.3f %.4f" % (c_fit, dg_fit))
print("orbital g at GaAs band edge: %.4f" % orbital_g(0.0, gaas))

# Full Hamiltonian against reduced theory
print("Full eight-band test: L (nm), c, field axis, g full, g formula")
for L, c in ((4.0, 0.0), (6.0, 1.0)):
    ref = well_g(L, c, dg_fit, gaas, algaas)
    for axis, key, tol in (("y", "gp", 0.004), ("z", "gz", 0.008)):
        # tolerances: grid and finite-field errors; for z also subband mixing
        g, current, predicted = full_kane(L, axis, c, dg_fit, gaas, algaas,
                                          ref["E"])
        print("  %.1f %.0f %s %.4f %.4f" % (L, c, axis, g, ref[key]))
        assert abs(g - ref[key]) < tol
        if axis == "y":
            error = np.max(np.abs(current - predicted))
            error /= np.max(np.abs(predicted))
            print("  largest relative current error: %.1e" % error)
            assert error < 5e-3

# Without spin-orbit coupling the orbital part must vanish
w0, b0 = gaas._replace(Delta=0.0), algaas._replace(Delta=0.0)
E0 = well_g(6.0, 1.0, 0.0, w0, b0)["E"]
g_no_so = full_kane(6.0, "y", 1.0, 0.0, w0, b0, E0)[0]
print("full g with Delta = 0, dg = 0: %.4f" % g_no_so)
assert abs(g_no_so - G0) < 1e-4

# Dependence on width
print("L (nm), E (meV), g growth axis, g in plane")
widths = [3, 4, 5, 6, 8, 10, 15, 20]
rows = [well_g(L, c_fit, dg_fit, gaas, algaas) for L in widths]
for L, r in zip(widths, rows):
    print("  %2d %.1f %.3f %.3f" % (L, 1000 * r["E"], r["gz"], r["gp"]))
assert np.all(np.diff([r["gz"] for r in rows]) < 0)
assert np.all(np.diff([r["gp"] for r in rows]) < 0)

# Parts of the rise of in-plane g in one well, with energy taken first;
# the size of each part depends on the order in which they are taken
r = well_g(6.0, c_fit, dg_fit, gaas, algaas)
energy_part = r["Kw"] - orbital_g(0.0, gaas)
leak_part = r["average"] - r["Kw"]
rest = r["gp"] - bulk_g - energy_part - leak_part - r["interface"]
print("6 nm well: K well, K barrier: %.4f %.4f" % (r["Kw"], r["Kb"]))
print("6 nm well: barrier share of f^2: %.4f" % r["Pb"])
print("6 nm well: norm N: %.4f" % r["N"])
print("6 nm well: rise of in-plane g: %.4f" % (r["gp"] - bulk_g))
print("  from energy: %.4f" % energy_part)
print("  from penetration: %.4f" % leak_part)
print("  from interfaces: %.4f" % r["interface"])
print("  from valence dilution: %.4f" % rest)
assert min(energy_part, leak_part, r["interface"], rest) > 0


def crossing(weight_plane, barrier):
    def value(L):
        q = well_g(L, c_fit, dg_fit, gaas, barrier)
        return weight_plane * q["gp"] + (1 - weight_plane) * q["gz"]
    return brentq(value, 1.0, 20.0)


L_growth = crossing(0.0, algaas)
L_plane = crossing(1.0, algaas)
L_trace = crossing(2 / 3, algaas)
print("zero crossing, growth-axis field (nm): %.2f" % L_growth)
print("zero crossing, in-plane field (nm): %.2f" % L_plane)
print("zero crossing, one third of trace (nm): %.2f" % L_trace)
assert L_growth < 5 and L_plane > 6
assert 5 < L_trace < 6

same_coupling = algaas._replace(Delta=gaas.Delta, Ep=gaas.Ep)
print("With the GaAs Ep and Delta in the barrier:")
print("  crossing, growth-axis field (nm): %.2f"
      % crossing(0.0, same_coupling))
print("  crossing, in-plane field (nm): %.2f"
      % crossing(1.0, same_coupling))

E_alone = brentq(lambda E: G0 + dg_fit + orbital_g(E, gaas), 0.0, 1.0)
print("energy for g = 0 by energy effect alone (meV): %.1f"
      % (1000 * E_alone))

# Narrow-well limit is the barrier value, not 2
g_barrier = G0 + dg_fit + orbital_g(algaas.Ec, algaas)
thin = well_g(0.05, c_fit, dg_fit, gaas, algaas)
print("barrier bulk g: %.4f" % g_barrier)
print("g at L = 0.05 nm, growth, plane: %.4f %.4f"
      % (thin["gz"], thin["gp"]))
assert abs(thin["gz"] - g_barrier) < 0.02
assert abs(thin["gp"] - g_barrier) < 0.02
print("PASS")
```

It prints:

```
GaAs gap, Delta, Ep (eV): 1.52 0.34 28.8
barrier gap, Delta, Ep (eV): 1.94 0.32 26.0
conduction, valence offsets (eV): 0.26 0.16
GaAs bulk mass (m_e), bulk g: 0.067 -0.44
free-electron g: 2.0023
fitted c, fitted dg: -2.867 -0.1333
orbital g at GaAs band edge: -2.3090
Full eight-band test: L (nm), c, field axis, g full, g formula
  4.0 0 y 0.2582 0.2581
  largest relative current error: 2.6e-05
  4.0 0 z 0.0068 0.0083
  6.0 1 y 0.0838 0.0838
  largest relative current error: 3.3e-05
  6.0 1 z -0.1378 -0.1372
full g with Delta = 0, dg = 0: 2.0023
L (nm), E (meV), g growth axis, g in plane
   3 126.6 0.096 0.347
   4 97.1 -0.021 0.227
   5 76.5 -0.105 0.126
   6 61.7 -0.167 0.042
   8 42.4 -0.250 -0.081
  10 30.9 -0.300 -0.165
  15 16.5 -0.365 -0.282
  20 10.2 -0.393 -0.339
6 nm well: K well, K barrier: -2.1477 -1.5447
6 nm well: barrier share of f^2: 0.0875
6 nm well: norm N: 1.0275
6 nm well: rise of in-plane g: 0.4824
  from energy: 0.1613
  from penetration: 0.0527
  from interfaces: 0.2149
  from valence dilution: 0.0535
zero crossing, growth-axis field (nm): 3.79
zero crossing, in-plane field (nm): 6.60
zero crossing, one third of trace (nm): 5.61
With the GaAs Ep and Delta in the barrier:
  crossing, growth-axis field (nm): 3.42
  crossing, in-plane field (nm): 5.00
energy for g = 0 by energy effect alone (meV): 186.6
barrier bulk g: 0.6039
g at L = 0.05 nm, growth, plane: 0.6035 0.6039
PASS
```
